The ordering jump of Cu3Au and its Born disorder resistivity

**Problem**

Cu3Au is modelled as a rigid fcc lattice with one quarter of its atoms Au. When it orders, Au prefers one of the four simple cubic sublattices, called α; the other three together are called β. Treat the order in the Bragg-Williams approximation, in which site occupations are statistically independent, with nearest-neighbour interactions and both phases held at composition 1/4. At what temperature does the ordered phase replace the disordered one, and by what fraction does the Born disorder resistivity fall there? Use an ordering energy V = 70 meV, a lattice constant a = 0.375 nm, an Au-Cu site potential difference ΔU = 1 eV and one free electron per atom. Carrier density, mass and Fermi surface are held fixed.

**A tempting wrong solution**

Let the order parameter S set the Au occupancies

pα = (1 + 3S)/4,  pβ = (1 − S)/4.

Their average (pα + 3pβ)/4 is 1/4 for every S. S = 0 is the random alloy and S = 1 is perfect order.

With n = 1 for Au and n = 0 for Cu, a bond energy is a constant, plus a term linear in n, plus V nᵢnⱼ, where V = ε(AuAu) + ε(CuCu) − 2ε(AuCu) > 0. The first two parts are fixed by composition and are dropped. Each α site has 12 β neighbours, which makes 3 αβ bonds per atom of the crystal. The fcc lattice has 6 bonds per atom and no αα bonds, so 3 ββ bonds remain. Hence, per atom,

E = 3V pβ(pα + pβ) = 3V · (1 − S)/4 · (2 + 2S)/4 = (3V/8)(1 − S²).

With h(p) = p ln p + (1 − p) ln(1 − p), the free energy per atom is

f = (3V/8)(1 − S²) + (kT/4)[h(pα) + 3h(pβ)].

Since h′(p) = ln[p/(1 − p)], dpα/dS = 3/4 and dpβ/dS = −1/4,

f′(S) = −(3V/4)S + (3kT/16) L(S),

L(S) = ln{pα(1 − pβ)/[pβ(1 − pα)]} = ln{(1 + 3S)(3 + S)/[3(1 − S)²]}.

A nonzero stationary S therefore requires

T = T*(S), where kT*(S) = 4VS/L(S).

The tempting step comes now. T*(S) has a maximum, at S = 0.3455 and kT = 0.8285V, or 673 K. Above it, S = 0 is the sole solution. On cooling, a nonzero solution first appears there, so the order parameter is said to jump to 0.3455. The disorder resistivity is proportional to 1 − S² (this is correct, and is derived below), so the drop is said to be 0.3455² = 12%.

**Where it fails**

Stationarity has been taken for equilibrium. Using T*, the derivative can be written as

f′(S) = (3k/16) L(S) [T − T*(S)].

For S > 0, L is positive. At the maximum of T* the bracket is nowhere negative, so f rises from S = 0 onwards, pausing at S = 0.3455 with a horizontal tangent. The new solution is an inflection point lying above the disordered state. The temperature found is the limit up to which an ordered state can survive on heating, not the temperature at which it becomes the more stable one.

**The transition**

First, the shape of f near S = 0. Expanding the three logarithms in L,

L = (3S − 9S²/2) + (S/3 − S²/18) + (2S + S²) + … = (16/3)S − (32/9)S² + …

Integrating f′ then gives

f(S) − f(0) = ½(kT − 3V/4)S² − (2/9)kT S³ + …

The disordered state loses its local stability at kT = 3V/4, or 609 K. The cubic term is allowed because enriching the α sublattice in Au is not equivalent to depleting it. Its negative sign lets a state at finite S win before the quadratic term vanishes, so the transition is first order.

It is located by f(S) = f(0) together with f′(S) = 0. Define D as [f(S) − f(0)]/kT evaluated at T = T*(S). The energy part is −(3V/8)S²/kT*, which equals −(3/32)S L, so

D(S) = ¼[h(pα) + 3h(pβ)] − h(1/4) − (3/32) S L(S).

The transition is the nonzero root of D. To see that there is one such root, differentiate. The entropy part gives (3/16)L, hence

D′ = (3/16)L − (3/32)(L + S L′) = (3/32)(L − S L′).

The slope of T* has the same sign, because dT*/dS = (4V/k)(L − S L′)/L². The derivative of L − S L′ is −S L″, with

L″ = −9/(1 + 3S)² − 1/(3 + S)² + 2/(1 − S)².

This is negative at S = 0 and grows steadily with S to +∞. So, for S > 0, L − S L′ first rises from zero, then falls to −∞, and changes sign once. D therefore climbs from zero to a maximum, then falls to −∞, crossing zero once. Its maximum lies where T* is largest: measured in units of kT, the wrong solution picked the least favourable point of the whole stationary curve.

Negative S, meaning α depleted in Au, does not compete. There L″ < 0 makes L − S L′ positive, so T* increases with S and stays below 3V/4k. For kT > 3V/4, f then rises as S goes negative.

The numerical root is

Sc = 0.4636,  pα = 0.598,  pβ = 0.134.

Check the logarithm: 2.391 × 3.464/(3 × 0.2877) = 9.59, whose logarithm is L = 2.261. Then

kTc = 4V × 0.4636/2.261 = 0.820V = 57.4 meV,  Tc = 666 K.

The latent heat is (3V/8)Sc² = 26.25 meV × 0.2149 = 5.64 meV per atom, and the entropy jump is 0.098k per atom. Sc is the root of an equation free of V, so V sets the temperature scale and not the size of the jump.

The assumption that three sublattices stay equivalent was tested. At Tc, a grid of step 0.01 in the occupancies of four independent sublattices, at fixed composition, contained no state below the disordered one by more than 10⁻⁶V. This does not single out the structure. In the DO22 stacking each Au-rich site also has 12 Au-poor neighbours and each Au-poor site has 4 Au-rich ones, so with nearest-neighbour bonds it has the same f(S). Tc, Sc and the law 1 − S² below are common to both, while the gap planes discussed later belong to the structure assumed here.

**The resistivity**

Write the site potential as a constant plus ΔU nᵢ, take it as point-like, so that a single site scatters equally into all directions, and split nᵢ = pᵢ + δᵢ. The part pᵢ is periodic and gives Bragg terms; it does not relax the current of Bloch electrons. The part δᵢ has zero mean, variance pᵢ(1 − pᵢ), and no correlation between sites. For N sites and plane waves, the mean squared matrix element is

⟨|M|²⟩ = (ΔU²/N) · ¼[pα(1 − pα) + 3pβ(1 − pβ)].

Inserting the occupancies,

¼[3(1 + 3S)(1 − S)/16 + 3(1 − S)(3 + S)/16] = (3/64)(1 − S)(4 + 4S) = (3/16)(1 − S²).

At S = 0 this is c(1 − c) with c = 1/4, the random-alloy value; at S = 1 it vanishes.

The matrix element does not depend on angle, so the cosine in the transport factor 1 − cos θ averages to zero. The golden rule gives

ħ/τ = 2πg ΔU² (3/16)(1 − S²),

where g is the density of states per spin and site. With one electron per atom, the states per spin and site below energy E number ½(E/EF)^(3/2), so g = 3/(4EF). Since ρ = m/(ne²τ) with n and m fixed,

ρ(S)/ρ(0) = 1 − S²,

drop = Sc² = 0.215, or 21%.

Random alloys on 2048 sites, 600 samples for each phase, with the Born transport weight applied to their Fourier power, gave 21.5%.

For the stated inputs, EF = 6.53 eV and g = 0.1148 per eV. Above Tc, ħ/τ = 2π × 0.1148 × 1 × 0.1875 = 0.135 eV, so τ = 4.87 fs and ρ = 9.6 µΩ cm. Just below Tc, ρ = 9.61 × 0.785 = 7.5 µΩ cm. The mean free path above Tc is 7.4 nm and kFℓ is 97, so the scattering is weak in that sense.

The jump is the start of a longer fall. In equilibrium at 0.95Tc, S = 0.63 and ρ/ρ(0) = 0.61; at 0.90Tc they are 0.72 and 0.49.

**What fixed composition and fixed carriers leave out**

If atoms may move between phases, equilibrium is set by a common tangent to the two free-energy curves as functions of composition. The same model then has a two-phase interval from 657 to 673 K. At its lower end the alloy is wholly ordered with S = 0.53, so the disorder resistivity has fallen by 28% across the interval. The 21% belongs to a change without partition.

A larger correction comes from the Bragg terms. Order adds a periodic potential of amplitude U = ScΔU/4 = 0.116 eV, which, if only two waves are mixed at a time, opens gaps of 2U = 0.232 eV on the {100} and {110} planes cutting the Fermi sphere. Near the lines where these planes cross, more waves mix and the gaps differ. Let κ be the distance from such a plane and x = ħ²Gκ/(2mU). In the two-wave problem the level splitting is 2U√(1 + x²), and a part (ħG/2m)²/(1 + x²) of the squared velocity of each level becomes interband. An interband current oscillates at the frequency ω of the splitting while it decays as exp(−t/τ), and the integral of cos(ωt) exp(−t/τ) over t > 0 is τ/(1 + ω²τ²). That part therefore still conducts, with weight 1/[1 + r²(1 + x²)], where r = 2Uτ/ħ. Along G the free conductivity is proportional to ∫k²dk, because the transverse motion has a constant density of states. The loss in this integral for a pair of planes ±G/2, with two levels at each κ and x taken to ±∞, is

(G²/2)(2mU/ħ²G) ∫ r²dx/(1 + r² + r²x²) = π(mU/ħ²)G r/√(1 + r²).

A free sphere has 2kF³/3 for each axis, so the three {100} pairs and six {110} pairs are summed and divided by 2kF³. With ħ/τ = 0.106 eV below Tc, r = 2.18 and the lost fraction is 19%. Then ρ(Sc)/ρ(0) = 0.785/0.814 = 0.96, a net drop of about 4% in this estimate. The figure is rough: the planes are treated separately although they cross inside the Fermi sphere, the scattering rate is left unchanged, and each percentage point of error in the lost fraction moves the net drop by about one point. Mixing 14 to 30 waves at once at the same rate gives a loss of 16 to 20% and a net drop of 2 to 7%, depending on the sign of ΔU. The fixed rate matters more, because the variance is larger on α than on β and the gaps shift weight between them. Allowing for this gives a drop of about 10% when Au is the more repulsive site. When Au is the more attractive site it gives a rise, of 3% with 14 waves and 14% with 30, so even the sign of the net change is not settled. What the estimate does show is that the gaps can cancel a large part of the fall, so the 21% should not be read as the fall in resistivity of this free-electron example once its Fermi surface is allowed to change.

Repeated scattering on one site also changes the rate. Replacing each squared deviation u² by u²/[1 + (πgu)²], which keeps only the imaginary part of the local propagator, changes the drop from 21.5% to 22.1%. The real part depends on how the point-like potential is cut off at short range; it is left out here and matters more: with a sharp cutoff at 2kF the drop becomes about 10% or 27%, according to the sign of ΔU.

**Beside the real alloy**

Cu3Au orders at roughly 660 K. V was chosen to match this, so Tc is no prediction; ΔU was chosen to give a disorder resistivity of about 10 µΩ cm, a plausible rough size. A rough phonon part of 4 µΩ cm, held equal in both phases, dilutes the 21% to 2.065/13.61 = 15% of the total, before any gap correction.

Independent occupation is a poor assumption for this transition. The measured jump in S is larger, roughly 0.8. The quasi-chemical tetrahedron approximation, which keeps correlations within a nearest-neighbour tetrahedron, gives a jump to 0.96, hence Sc² = 0.91 if the Born law above is retained. For the same V it orders at 334 K; reaching 666 K would take V = 140 meV. It also leaves short-range order above its transition, with a nearest-neighbour parameter of −0.21. In the free-electron Born integral, that shell alone raises the disordered resistivity by 13%; this is only an indication, since one shell alone makes the diffuse intensity negative at small momentum transfer. These figures depend on the approximation. Kikuchi's tetrahedron method, which also corrects for shared pairs, gives 391 K for the same V, a jump to 0.85 and a nearest-neighbour parameter of −0.17. The 21% is thus the Bragg-Williams answer at fixed carriers, and should not be used to forecast the resistance step of a real Cu3Au conductor. The numerical output below lists the values used.

Table of computed values

```
Order parameter just below transition S_c = 0.4636
Transition kTc/V = 0.8201; by direct minimisation 0.8201
L(S_c) = 2.2610
Au occupancy at S_c: Au sites 0.5977, Cu sites 0.1341
Ordered state exists up to kT/V = 0.8285, S there = 0.3455
Fractional drop of Born disorder resistivity = 21.49 %
Same drop from sampled random alloys = 21.5 %
Input V = 70 meV, a = 0.375 nm, dU = 1.0 eV
Transition temperature Tc = 666.2 K
Disordered state unstable below 609.2 K
Ordered state unstable above 673.0 K
Latent heat = 5.64 meV per atom
Entropy jump = 0.0983 k per atom
Barrier at Tc = 0.0290 meV per atom
At T = 0.98 Tc: S = 0.5469, rho/rho0 = 0.7009
At T = 0.95 Tc: S = 0.6261, rho/rho0 = 0.6080
At T = 0.90 Tc: S = 0.7166, rho/rho0 = 0.4865
Fermi wavevector = 13.10 1/nm, Fermi energy = 6.53 eV
States per spin and site = 0.1148 1/eV
Disordered hbar/tau = 0.1352 eV, tau = 4.87 fs
Mean free path = 7.38 nm, kF*path = 97
Disorder resistivity above Tc = 9.61 microohm cm
Disorder resistivity below Tc = 7.55 microohm cm
Rough phonon part (input) = 4.0 microohm cm
Drop of total resistivity = 15.2 %
Two-phase interval: 656.6 K to 673.1 K
At its lower end S = 0.5277, S^2 = 0.2785
Superlattice gap 2U = 0.2318 eV
Ordered hbar/tau = 0.1062 eV
Drude weight lost to gaps (estimate) = 18.6 %
Net disorder drop with gaps (estimate) = 3.5 %
On-site unitarity lowers rho0 by 5.3 %
Drop with on-site unitarity = 22.1 %
Tetrahedron approximation: kTc/V = 0.4111
Tetrahedron Tc for the same V = 334 K
V for Bragg-Williams Tc = 140 meV (tetrahedron)
Tetrahedron jump S = 0.9558, S^2 = 0.9135
Nearest-shell short-range order above Tc = -0.2134
Its change of rho0 (nearest shell only) = +13.2 %
```
